**Kramers-Kronig test of a Cauchy index with an exponential extinction tail**

The program tests the pair $n=A+B/\lambda^2+C/\lambda^4$, $k=k_b e^{(E-E_b)/w}$, where $E$ is photon energy, $E_b$ the band head and $w$ the edge width. It asserts that closed-form indices of a model film agree with principal-value quadrature, and that the film's index is positive on the energy grid used. It also asserts that data on an interval reproduce the film's complex index above the real axis, while the continued pair has a negative imaginary part at a point where the film's is positive. With the window absorption fixed, the remainder $R=n-1-n_w$ must rise with energy, where $n_w$ is the index contribution of that absorption; the program asserts that it does so for the film. For the Cauchy curve $R$ falls by 0.0234, so a passive partner must differ from it by at least 0.0117 somewhere in the window. Linear programming over non-negative outside absorption finds a smallest misfit of 0.0130, in agreement with that bound. The Cauchy fit is good to $1.0\times10^{-4}$ between 400 and 800 nm, yet its extension is unreliable near the band head: it is too low by 0.114 near 255 nm and too high by 0.0485 at 248 nm. The size and sign of the error at 248 nm depend closely on where the head is placed, because this wavelength lies only 0.0006 eV below the cusp of $k$ at $E_b$, where the error varies steeply. At 249 nm the extension is already too low, by about 0.03.

## Verification by program

```python
# Result under test: a Cauchy index n = A + B/lam^2 + C/lam^4 paired with an
# exponential extinction k = k_peak*exp((E - e_head)/width) is not the response
# of a passive causal medium. With window absorption fixed, the remainder
# R = n - 1 - n_window must rise with photon energy E; a fall D of R means
# an index error of at least D/2 somewhere in the window.
# Energies in eV, wavelengths in nm (um inside the Cauchy formula).
# The reference film has a two-sided exponential band and a parabolic far-UV
# band; its index follows from the Kramers-Kronig (KK) relation.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.special import expi
from numpy.polynomial import chebyshev as cheb

hc_nm = const.h * const.c / const.e * 1e9
hc_um = hc_nm / 1000
k_peak, e_head, width = 0.4, 5.0, 0.15
uv_peak, uv_center, uv_half = 1.1, 14.0, 7.0
e_low = 1.5
lam_exposure, thickness = 248.0, 60.0
e_exposure = hc_nm / lam_exposure


def k_edge(E):
    return k_peak * np.exp(-abs(E - e_head) / width)


def k_film(E):
    t = (E - uv_center) / uv_half
    return k_edge(E) + uv_peak * np.maximum(0.0, 1 - t * t)


def n_tail(E, start):
    """Index contribution of the exponential between start and e_head."""
    u, v = (e_head - E) / width, (e_head + E) / width
    direct = np.exp(-u) * (expi(u) - expi((start - E) / width))
    mirror = np.exp(-v) * (expi(v) - expi((start + E) / width))
    return k_peak / np.pi * (direct + mirror)


def n_edge(E):
    """Index contribution of the whole two-sided exponential band."""
    u, v = (e_head - E) / width, (e_head + E) / width
    upper = -np.exp(u) * expi(-u) - np.exp(v) * expi(-v)
    return n_tail(E, 0.0) + k_peak / np.pi * upper


def parabola_transform(s):
    return -2 * s + (1 - s * s) * np.log(abs((1 - s) / (1 + s)))


def n_film(E):
    plus = parabola_transform((E - uv_center) / uv_half)
    minus = parabola_transform((-E - uv_center) / uv_half)
    return 1 + n_edge(E) + uv_peak / np.pi * (plus + minus)


def kk_quadrature(k_function, E, breaks):
    """Principal-value KK integral, for E strictly between two breaks."""
    gap = 0.5 * min(abs(E - x) for x in breaks)
    total = quad(lambda x: x * k_function(x) / (x + E), E - gap, E + gap,
                 weight='cauchy', wvar=E, epsabs=1e-11)[0]
    nodes = sorted(list(breaks) + [E - gap, E + gap])
    for left, right in zip(nodes[:-1], nodes[1:]):
        if left < E < right:
            continue
        total += quad(lambda x: x * k_function(x) / (x * x - E * E),
                      left, right, epsabs=1e-11, limit=200)[0]
    return 2 / np.pi * total


film_breaks = [0.0, e_head, uv_center - uv_half, uv_center + uv_half]


def n_complex(z):
    """Complex index of the film from its absorption, for Im z > 0."""
    total = 0j
    for left, right in zip(film_breaks[:-1], film_breaks[1:]):
        def integrand(x):
            return x * k_film(x) / (x * x - z * z)
        total += quad(lambda x: integrand(x).real, left, right,
                      epsabs=1e-11, limit=200)[0]
        total += 1j * quad(lambda x: integrand(x).imag, left, right,
                           epsabs=1e-11, limit=200)[0]
    return 1 + 2 / np.pi * total


# Closed forms against principal-value quadrature
for energy in (2.0, 3.7, 4.5, 4.85):
    direct = 1 + kk_quadrature(k_film, energy, film_breaks)
    assert abs(direct - n_film(energy)) < 1e-7
    direct = kk_quadrature(k_edge, energy, [e_low, e_head])
    assert abs(direct - n_tail(energy, e_low)) < 1e-7
# The reference film is passive: n and k give Im(N^2) = 2nk >= 0
n_minimum = np.min(n_film(np.linspace(0.05, 60, 4000)))
assert n_minimum > 0

# Cauchy fit in the transparent range
lam_fit = np.linspace(400, 800, 81)
e_fit = hc_nm / lam_fit
inverse_square = (1000 / lam_fit) ** 2
design = np.vstack([inverse_square ** p for p in range(3)]).T
cauchy = np.linalg.lstsq(design, n_film(e_fit), rcond=None)[0]


def n_cauchy(E):
    x = (E / hc_um) ** 2
    return cauchy[0] + cauchy[1] * x + cauchy[2] * x * x


fit_residual = np.max(abs(n_cauchy(e_fit) - n_film(e_fit)))
assert fit_residual < 1e-3
error_exposure = n_cauchy(e_exposure) - n_film(e_exposure)
e_scan = np.linspace(3.2, e_exposure, 2000)
errors = n_cauchy(e_scan) - n_film(e_scan)
worst = np.argmax(abs(errors))
assert abs(errors[worst]) > 0.05 and abs(error_exposure) > 0.01
phase_error = 360 * 2 * thickness * error_exposure / lam_exposure

# Interval data fix the function in the upper half-plane
coefficients = cheb.chebinterpolate(
    lambda x: n_film(4.1 + 0.5 * x) + 1j * k_film(4.1 + 0.5 * x), 24)
continued = cheb.chebval(0.4j, coefficients)
continuation_gap = abs(continued - n_complex(4.1 + 0.2j))
assert continuation_gap < 1e-6


def pair_complex(z):
    return n_cauchy(z) + 1j * k_peak * np.exp((z - e_head) / width)


# Continuation of the pair from window data violates Im N > 0
z_test = e_head + 1j * np.pi * width
coefficients = cheb.chebinterpolate(
    lambda x: n_cauchy(4.75 + 0.25 * x) + 1j * k_edge(4.75 + 0.25 * x), 18)
pair_from_data = cheb.chebval((z_test - 4.75) / 0.25, coefficients)
assert abs(pair_from_data - pair_complex(z_test)) < 1e-3
film_at_z = n_complex(z_test)
assert pair_from_data.imag < 0 < film_at_z.imag

# Monotonic remainder: the film passes and the pair fails
e_grid = np.linspace(1.6, 4.85, 131)
n_window = n_tail(e_grid, e_low)
film_remainder = n_film(e_grid) - 1 - n_window
pair_remainder = n_cauchy(e_grid) - 1 - n_window
assert np.all(np.diff(film_remainder) > 0)


def largest_fall(values):
    return np.max(np.maximum.accumulate(values) - values)


fall = largest_fall(pair_remainder)
end = np.argmax(np.maximum.accumulate(pair_remainder) - pair_remainder)
start = np.argmax(pair_remainder[:end + 1])
assert fall / 2 > 0.005

# Best passive partner: non-negative absorption at energies outside the window
outside = np.concatenate([np.linspace(0.05, 1.45, 15),
                          e_head + np.geomspace(0.01, 60, 160)])
kernel = 1 / (outside[None, :] ** 2 - e_grid[:, None] ** 2)
kernel = kernel / np.max(abs(kernel), axis=0)


def best_misfit(target):
    ones = np.ones((len(target), 1))
    matrix = np.vstack([np.hstack([kernel, -ones]),
                        np.hstack([-kernel, -ones])])
    cost = np.zeros(kernel.shape[1] + 1)
    cost[-1] = 1
    answer = linprog(cost, A_ub=matrix, b_ub=np.r_[target, -target],
                     bounds=(0, None), method='highs')
    assert answer.success
    return answer.x[-1]


misfit_pair = best_misfit(pair_remainder)
misfit_film = best_misfit(film_remainder)
assert misfit_pair >= fall / 2 - 1e-6
assert misfit_film < 1e-3

# Critical peak extinction for the same Cauchy curve and width
rise_window, rise_cauchy = np.diff(n_window), np.diff(n_cauchy(e_grid))
positive = rise_window > 0
scale_critical = np.min(rise_cauchy[positive] / rise_window[positive])
e_fine = np.linspace(1.6, 4.85, 1501)


def fall_scaled(scale):
    return largest_fall(n_cauchy(e_fine) - 1 - scale * n_tail(e_fine, e_low))


assert fall_scaled(0.97 * scale_critical) < 1e-10
assert fall_scaled(1.03 * scale_critical) > 1e-7

# Sizes of neglected effects
sigma = 0.05
shift = np.linspace(-5 * sigma, 5 * sigma, 4000)
weight = np.exp(-shift ** 2 / (2 * sigma ** 2))
weight = weight / weight.sum()


def rounding_change(E):
    return np.sum(weight * n_edge(E - shift)) - n_edge(E)


k_rounded = np.sum(weight * k_edge(e_exposure - shift))
ir_energy, ir_k, ir_width = 0.15, 0.3, 0.01
ir_change = 2 / np.pi * ir_energy * ir_k * ir_width / (
    ir_energy ** 2 - e_fit[-1] ** 2)
expansion, delta_t = 2e-4, 10.0
n_x = n_film(e_exposure)
thermal_change = -(n_x ** 2 - 1) * (n_x ** 2 + 2) / (6 * n_x) * (
    expansion * delta_t)
bound_oriented = fall_scaled(0.9) / 2
assert bound_oriented > 0

print(f"edge: peak k {k_peak}, head {e_head} eV, width {width} eV")
print(f"far-UV band: peak k {uv_peak}, center {uv_center} eV, "
      f"half-width {uv_half} eV")
print(f"absorption window: {e_low} to {e_head} eV")
print(f"exposure: {lam_exposure:.0f} nm = {e_exposure:.4f} eV")
print(f"smallest n of film, 0.05 to 60 eV: {n_minimum:.3f}")
print(f"Cauchy A: {cauchy[0]:.5f}")
print(f"Cauchy B: {cauchy[1]:.6f} um^2")
print(f"Cauchy C: {cauchy[2]:.3e} um^4")
print(f"largest fit residual, 400 to 800 nm: {fit_residual:.2e}")
print(f"largest k in fit range: {k_edge(e_fit[0]):.2e}")
print("wavelength (nm), Cauchy n, film n, k:")
for lam in (633, 365, 300, 270, 257, 248):
    energy = hc_nm / lam
    print(f"  {lam}  {n_cauchy(energy):.4f}  {n_film(energy):.4f}  "
          f"{k_film(energy):.3e}")
print(f"Cauchy minus film n at 248 nm: {error_exposure:.4f}")
print(f"largest Cauchy minus film n: {errors[worst]:.4f} "
      f"at {hc_nm / e_scan[worst]:.1f} nm")
print(f"round-trip phase error, {thickness:.0f} nm film: "
      f"{phase_error:.2f} degrees")
print(f"continuation test difference: {continuation_gap:.1e}")
print(f"complex test energy: {z_test.real:.3f} + {z_test.imag:.4f} i eV")
print(f"Im N there, pair: {pair_from_data.imag:.4f}")
print(f"Im N there, film: {film_at_z.imag:.4f}")
print(f"remainder test range: {e_grid[0]:.2f} to {e_grid[-1]:.2f} eV")
print(f"remainder R falls from {e_grid[start]:.3f} to {e_grid[end]:.3f} eV")
print(f"R at start and end: {pair_remainder[start]:.4f}, "
      f"{pair_remainder[end]:.4f}")
print(f"window index at start and end: {n_window[start]:.4f}, "
      f"{n_window[end]:.4f}")
print(f"Cauchy n at start and end: {n_cauchy(e_grid[start]):.4f}, "
      f"{n_cauchy(e_grid[end]):.4f}")
print(f"fall D: {fall:.4f}")
print(f"lower bound D/2 on index error: {fall / 2:.4f}")
print(f"best passive misfit on grid, pair: {misfit_pair:.4f}")
print(f"best passive misfit on grid, film: {misfit_film:.1e}")
print(f"critical peak k by slope test: {k_peak * scale_critical:.3f}")
print(f"head rounding, Gaussian sigma: {sigma} eV")
print(f"  k at 248 nm after rounding: {k_rounded:.3f}")
print(f"  change of film n at 248 nm: {rounding_change(e_exposure):.4f}")
print(f"  change of film n at largest error: "
      f"{rounding_change(e_scan[worst]):.4f}")
print(f"infrared band: {ir_energy} eV, k {ir_k}, width {ir_width} eV")
print(f"  change of n at 800 nm: {ir_change:.1e}")
print(f"volume expansion {expansion:.1e} per K, heating {delta_t:.0f} K")
print(f"  change of n at 248 nm, k neglected: {thermal_change:.1e}")
print(f"D/2 with k lowered by 10 percent: {bound_oriented:.4f}")
print("checks complete")
```

Output:

```
edge: peak k 0.4, head 5.0 eV, width 0.15 eV
far-UV band: peak k 1.1, center 14.0 eV, half-width 7.0 eV
absorption window: 1.5 to 5.0 eV
exposure: 248 nm = 4.9994 eV
smallest n of film, 0.05 to 60 eV: 0.256
Cauchy A: 1.50884
Cauchy B: 0.005731 um^2
Cauchy C: 2.212e-04 um^4
largest fit residual, 400 to 800 nm: 1.01e-04
largest k in fit range: 1.26e-06
wavelength (nm), Cauchy n, film n, k:
  633  1.5245  1.5245  6.259e-10
  365  1.5643  1.5650  9.129e-06
  300  1.5998  1.6125  1.234e-03
  270  1.6291  1.6895  2.635e-02
  257  1.6463  1.7574  1.240e-01
  248  1.6605  1.6120  3.983e-01
Cauchy minus film n at 248 nm: 0.0485
largest Cauchy minus film n: -0.1142 at 254.9 nm
round-trip phase error, 60 nm film: 8.45 degrees
continuation test difference: 1.0e-11
complex test energy: 5.000 + 0.4712 i eV
Im N there, pair: -0.3604
Im N there, film: 0.0982
remainder test range: 1.60 to 4.85 eV
remainder R falls from 4.250 to 4.775 eV
R at start and end: 0.5701, 0.5467
window index at start and end: 0.0366, 0.0958
Cauchy n at start and end: 1.6067, 1.6425
fall D: 0.0234
lower bound D/2 on index error: 0.0117
best passive misfit on grid, pair: 0.0130
best passive misfit on grid, film: 0.0e+00
critical peak k by slope test: 0.187
head rounding, Gaussian sigma: 0.05 eV
  k at 248 nm after rounding: 0.312
  change of film n at 248 nm: -0.0050
  change of film n at largest error: -0.0081
infrared band: 0.15 eV, k 0.3, width 0.01 eV
  change of n at 800 nm: -1.2e-04
volume expansion 2.0e-04 per K, heating 10 K
  change of n at 248 nm, k neglected: -1.5e-03
D/2 with k lowered by 10 percent: 0.0089
checks complete
```
